# Feynman-gauge ladder error in atoms and its repair by crossed diagrams: verification in Python

```python
# Spurious mu*alpha^3 terms of Feynman-gauge exchange, 1S Coulomb state, hbar=c=1.
# mu reduced mass, L=ln(1/alpha), unit u=2 mu alpha^3/pi, U=alpha/r, T=H0-E,
# G0=1/(k+T), k photon energy, kappa^2=1+2k in atomic units. Claims (in u):
#  retarded single exchange  L+1/2 ;  stretched box  -ln2 ;
#  covariant ladder  ln(1/(2 alpha))+1/2 ;  crossed box  -(L+d1), d1=5-9 ln2 ;
#  photon crossed by n>=2 Coulomb photons  -sum c_n = -(8 ln2-9/2) ;  total 0.
#  Scalar+longitudinal photon with the full H equals the instantaneous exchange.
#  Coulomb-gauge transverse exchange: -mu^3 alpha^4/(m1 m2).
import itertools
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

ln2, pi = np.log(2.0), np.pi

def panels(a, b):
    x, w = np.polynomial.legendre.leggauss(8)
    e = np.arange(a, b)
    return (e[:, None] + 0.5*(x + 1)).ravel(), np.tile(0.5*w, len(e))

# ---- momentum grid for q<p (atomic units), logarithmic near q=0 and q=p
lp, wp = panels(-7, 9)
y, wy = panels(0, 30)
p = np.exp(lp)[:, None]
small = 0.5*p*np.exp(-y)[None, :]
q = np.hstack([p - small, small])
d = np.hstack([small, p - small])
wt = (wp[:, None]*p)*np.hstack([wy*small, wy*small])
wt = wt*32/pi**2*p*q/((1 + p**2)**2*(1 + q**2)**2)
s = p + q
coulomb = 2*np.sum(wt*np.log(s/d))
transverse = 2*np.sum(wt*0.25*((s*s + d*d)*np.log(s/d) - 4*p*q))
assert abs(coulomb - 1) < 1e-6 and abs(transverse - 1) < 1e-5
print(f"<U> by momentum quadrature = {coulomb:.6f} mu alpha^2")
print(f"transverse exchange = {-transverse:.6f} mu^3 alpha^4/(m1 m2)")

def single(alpha, w):
    """unexpanded retardation shift in u; w = mu/m1"""
    tot = 0.0
    for a in (w, 1 - w):
        t = alpha*0.5*(a*p**2 + (1 - a)*q**2 + 1)
        tot += np.sum(wt*(np.log1p(t/d) - np.log1p(t/s)))
    return tot*pi/(2*alpha)

for a in (1e-3, 1e-4):
    for w in (0.5, 1e-3):
        num, form = single(a, w), np.log(1/a) + 0.5
        print(f"single, alpha={a:.0e}, mu/m1={w:g}: {num:.5f} u, formula {form:.5f} u")
        assert abs(num - form) < 2*a      # neglected terms are of relative order alpha
hard = quad(lambda r: 4*r*np.exp(-2*r)*(1 - np.euler_gamma - np.log(r)), 0, 40,
            limit=200)[0]
assert abs(hard - ln2) < 1e-7
print(f"hard-region constant = {hard:.6f} u")

# ---- time orderings of two exchanged photons between static sources
wa, wb = sp.symbols('wa wb', positive=True)
en = {'a': wa, 'b': wb}
crossed, stretched = 0, 0
for order in itertools.permutations(['a1', 'a2', 'b1', 'b2']):
    flying, dens = set(), []
    for ev in order[:3]:
        flying ^= {ev[0]}
        dens.append(sum(en[f] for f in flying))
    if any(x == 0 for x in dens):
        continue
    term = 1/(dens[0]*dens[1]*dens[2])
    if (order.index('a1') < order.index('b1')) == (order.index('a2') < order.index('b2')):
        stretched += term
    else:
        crossed += term
assert sp.simplify(stretched - 4/(wa*wb*(wa + wb))) == 0
assert sp.simplify(stretched + crossed - 4*(wa + wb)/(wa*wb)**2) == 0
lap = quad(lambda x: np.sinc(x/pi)*np.exp(-0.7*x), 0, 60, limit=400)[0]
assert abs(lap - np.arctan(1/0.7)) < 1e-8
stretch = -quad(lambda t: np.arctan2(1, t)**2, 0, np.inf)[0]/pi
assert abs(stretch + ln2) < 1e-7
print(f"stretched box = {stretch:.6f} u")

# ---- Wick-Cutkosky reduction identities and numerical solution (m=1, mu=1/2)
r_, D_, A_, b_, z_ = sp.symbols('r D A b z', positive=True)
f_ = 1/(r_**2 + D_)
assert sp.simplify(sp.diff(r_**3*sp.diff(f_, r_), r_)/r_**3 + 8*D_*f_**3) == 0
s_ = A_ + sp.I*z_*b_
assert sp.simplify(sp.diff((1 - z_**2)/s_, z_, 2) + 2*(A_**2 + b_**2)/s_**3) == 0

def ladder(alpha):
    lam, x0 = alpha/pi, 1e-5
    def slope(ratio):
        eps = ratio*alpha
        c = eps/np.sqrt(1 - eps*eps)          # z = c sinh(v)
        def rhs(v, g):
            ch, z = np.cosh(v), c*np.sinh(v)
            return [g[1]*c*ch, -lam*g[0]*c/((1 - z*z)*eps*eps*ch)]
        sol = solve_ivp(rhs, [np.arcsinh((1 - x0)/c), 0.0],
                        [x0 - lam*x0*x0/4, -1 + lam*x0/2],
                        method='DOP853', rtol=1e-12, atol=1e-15)
        return sol.y[1, -1]
    eps = brentq(slope, 0.3, 0.55, xtol=1e-14)*alpha
    binding = 2*eps*eps/(1 + np.sqrt(1 - eps*eps))
    return (alpha**2/4 - binding)/(alpha**3/pi)

lad = {}
for a in (1e-3, 1e-4, 1e-5):
    lad[a] = ladder(a)
    l2 = np.log(1/(2*a))
    print(f"ladder, alpha={a:.0e}: {lad[a]:.5f} u, formula {l2 + 0.5:.5f} u")
    assert abs(lad[a] - l2 - 0.5) < 4*a*(1 + l2)**2   # next order is alpha ln^2
logcoef = (lad[1e-5] - lad[1e-4])/np.log(10)
assert abs(logcoef - 1) < 0.02
print(f"ladder coefficient of ln(1/alpha) = {logcoef:.4f} u")

# ---- soft region by Coulomb Sturmians: F_n(k) = <G0 (U G0)^n>
m = np.arange(1, 40001, dtype=float)

def sturm(kap):
    sg = (kap - 1)/(kap + 1)
    ov = 8*kap/(1 + kap)**3*(sg**(m - 1)*m*(m + 1)/2
                             + sg**np.maximum(m - 2, 0)*m*(m - 1)/2)
    return 1/(kap*m), ov*ov/m

for kap in (2.0, 5.0):
    k = (kap**2 - 1)/2
    x, o2 = sturm(kap)
    closed = (1/k**2 - 4*(kap - 1)/(k**3*(kap + 1))
              + 4/k**4*np.log((1 + kap)**2/(4*kap)))
    assert abs(np.sum(x*x*o2)/closed - 1) < 1e-9
    assert abs(k*np.sum(x/(1 - x)*o2) - 1) < 1e-9     # full resolvent gives 1/k
xg, wg = np.polynomial.legendre.leggauss(60)
soft0, d1, rest = ln2, ln2, 0.0
cn = {n: 0.0 for n in (2, 3, 4, 5, 50)}
for nu, w in zip(0.5*(xg + 1), 0.5*wg):
    k, dk = (1/nu**2 - 1)/2, w/nu**3
    x, o2 = sturm(1/nu)
    soft0 += dk*(1 - k*np.sum(x*o2) - 2*nu**2)
    d1 += dk*(k*np.sum(x*x*o2) - 2*nu**2)
    rest += dk*k*np.sum(x**3/(1 - x)*o2)
    for n in cn:
        cn[n] += dk*k*np.sum(x[:4000]**(n + 1)*o2[:4000] if n > 2 else x**3*o2)
assert abs(soft0 - (0.5 - ln2)) < 1e-5
assert abs(d1 - (5 - 9*ln2)) < 1e-5
assert abs(rest - (8*ln2 - 4.5)) < 1e-5
assert abs(2500*cn[50] - 1) < 0.1 and min(cn.values()) > 0
print(f"soft constant of single exchange = {soft0:.6f} u")
print(f"d1 = {d1:.6f} u")
for n in (2, 3, 4, 5):
    print(f"c_{n} = {cn[n]:.5f} u")
print(f"50^2 c_50 = {2500*cn[50]:.4f} u")
print(f"sum c_n (n>=2) = {rest:.6f} u")

# ---- scalar + longitudinal photon on a ring lattice with two particles
N = 14
hop = 2*np.eye(N) - np.roll(np.eye(N), 1, 0) - np.roll(np.eye(N), -1, 0)
K = 0.5*np.kron(hop, np.eye(N)) + 0.2*np.kron(np.eye(N), hop)
x1, x2 = np.repeat(np.arange(N), N), np.tile(np.arange(N), N)
dist = np.minimum((x1 - x2) % N, (x2 - x1) % N)
V = -1.0/(1 + dist)
ev, vec = np.linalg.eigh(K + np.diag(V))
E0, psi = ev[0], vec[:, 0]
kk = 2*pi*2/N
A, B = np.exp(1j*kk*x1), np.exp(-1j*kk*x2)
JA, JB = K*(A[None, :] - A[:, None]), K*(B[None, :] - B[:, None])   # bond currents

def exchange(om, Hint):
    G = np.linalg.inv(Hint + (om - E0)*np.eye(N*N))
    sc = (psi*A) @ G @ (B*psi) + (psi*B) @ G @ (A*psi)
    lo = (psi @ JA @ G @ JB @ psi + psi @ JB @ G @ JA @ psi)/om**2
    return ((sc + lo)*om).real

inst = 2*np.sum(psi**2*A*B).real
full, free = exchange(0.8, K + np.diag(V)), exchange(0.8, K)
assert abs(full - inst) < 1e-10 and abs(free - inst) > 0.05
viol, pred = 500*(exchange(500.0, K) - inst), 2*np.sum(psi**2*V*A*B).real
assert abs(viol/pred - 1) < 0.02
print(f"lattice, omega=0.8: instantaneous {inst:.6f}, full H {full:.6f}, H0 {free:.6f}")
print(f"lattice, omega=500: violation*omega {viol:.4f}, 2<V e^(ikr)> {pred:.4f}")

# ---- worked example
al = C.fine_structure
me = C.physical_constants['electron mass energy equivalent in MeV'][0]*1e6
mp_ = C.physical_constants['proton mass energy equivalent in MeV'][0]*1e6
L, mu = np.log(1/al), me/2
u = 2*mu*al**3/pi
e_single, e_str = L + soft0 + hard, stretch
e_cross, e_rest = -(L + d1 + hard) - stretch, -rest
total = e_single + e_str + e_cross + e_rest
assert abs(total) < 3e-5
print(f"alpha = {al:.9f}, ln(1/alpha) = {L:.5f}, m_e = {me:.1f} eV")
print(f"Ps: Bohr binding = {mu*al**2/2:.5f} eV, u = {u:.6f} eV")
for name, val in (("single exchange", e_single), ("stretched box", e_str),
                  ("ladder, order alpha^3", e_single + e_str),
                  ("crossed box", e_cross),
                  ("ladder + crossed box", e_single + e_str + e_cross),
                  ("n>=2 crossings", e_rest),
                  ("single, unexpanded", single(al, 0.5)),
                  ("ladder, solved numerically", ladder(al))):
    print(f"Ps {name}: {val:.4f} u = {val*u:.5f} eV")
print(f"Ps |sum of all pieces| = {abs(total)*u:.0e} eV")
print(f"Ps ladder shift / Bohr binding = {(e_single + e_str)*u/(mu*al**2/2):.4f}")
print(f"Ps ladder shift = {(e_single + e_str)*u*C.e/C.h*1e-12:.2f} THz")
print(f"Ps transverse exchange = {-transverse*mu**3*al**4/me**2:.3e} eV")
muh = me*mp_/(me + mp_)
uh = 2*muh*al**3/pi
print(f"H: m_p = {mp_:.0f} eV, mu = {muh:.1f} eV")
print(f"H: Bohr binding = {muh*al**2/2:.5f} eV, u = {uh:.6f} eV")
print(f"H ladder, order alpha^3 = {(e_single + e_str)*uh:.5f} eV")
print("verified")
```

Output:

```
<U> by momentum quadrature = 1.000000 mu alpha^2
transverse exchange = -1.000000 mu^3 alpha^4/(m1 m2)
single, alpha=1e-03, mu/m1=0.5: 7.40815 u, formula 7.40776 u
single, alpha=1e-03, mu/m1=0.001: 7.40777 u, formula 7.40776 u
single, alpha=1e-04, mu/m1=0.5: 9.71038 u, formula 9.71034 u
single, alpha=1e-04, mu/m1=0.001: 9.71034 u, formula 9.71034 u
hard-region constant = 0.693147 u
stretched box = -0.693147 u
ladder, alpha=1e-03: 6.69276 u, formula 6.71461 u
ladder, alpha=1e-04: 9.01292 u, formula 9.01719 u
ladder, alpha=1e-05: 11.31907 u, formula 11.31978 u
ladder coefficient of ln(1/alpha) = 1.0016 u
soft constant of single exchange = -0.193145 u
d1 = -1.238325 u
c_2 = 0.51582 u
c_3 = 0.17566 u
c_4 = 0.08890 u
c_5 = 0.05365 u
50^2 c_50 = 1.0397 u
sum c_n (n>=2) = 1.045177 u
lattice, omega=0.8: instantaneous 1.227838, full H 1.227838, H0 0.657405
lattice, omega=500: violation*omega -1.0770, 2<V e^(ikr)> -1.0793
alpha = 0.007297353, ln(1/alpha) = 4.92024, m_e = 510999.0 eV
Ps: Bohr binding = 6.80285 eV, u = 0.063207 eV
Ps single exchange: 5.4202 u = 0.34260 eV
Ps stretched box: -0.6931 u = -0.04381 eV
Ps ladder, order alpha^3: 4.7271 u = 0.29879 eV
Ps crossed box: -3.6819 u = -0.23272 eV
Ps ladder + crossed box: 1.0452 u = 0.06606 eV
Ps n>=2 crossings: -1.0452 u = -0.06606 eV
Ps single, unexpanded: 5.4232 u = 0.34279 eV
Ps ladder, solved numerically: 4.6594 u = 0.29451 eV
Ps |sum of all pieces| = 1e-07 eV
Ps ladder shift / Bohr binding = 0.0439
Ps ladder shift = 72.25 THz
Ps transverse exchange = -1.811e-04 eV
H: m_p = 938272089 eV, mu = 510720.8 eV
H: Bohr binding = 13.59829 eV, u = 0.126345 eV
H ladder, order alpha^3 = 0.59725 eV
verified
```
